# Why a Purge Within a Precursor Dose Can Raise Coverage

**Q:** I dose a hafnium amide onto a hydroxylated oxide for one second in total. If I stop halfway, purge, and then give the second half, the surface receives no extra precursor. How could the final coverage change?

**A:** It can change if the reaction products get in the way. When the amide reacts with a surface hydroxyl, it releases dimethylamine. Some of that amine may adsorb on nearby reactive sites and hold them closed for a while. Precursor striking a closed site is wasted. During a purge the amine can leave while no precursor is being spent.

To see whether this must help, we need a site balance. Let $\theta$ be the fraction of sites that have reacted irreversibly, $b$ the fraction blocked by byproduct, and
$$v=1-\theta-b$$
the free fraction. I take all sites as equivalent and use mean field: rates depend on these fractions, not on the arrangement of the sites.

**Q:** What sets the rates?

**A:** For precursor of mass $m$ at pressure $p$ and temperature $T$, the gas density is $p/k_BT$. The impingement flux is this density times the Maxwell average of the velocity toward the surface, counting only approaching molecules:
$$\Phi=\frac{p}{k_BT}\int_0^\infty v_z\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv_z^2/2k_BT}\,dv_z .$$
Since $\int_0^\infty v_z e^{-mv_z^2/2k_BT}dv_z=k_BT/m$, the average is $\sqrt{k_BT/2\pi m}$, and
$$\Phi=\frac{p}{\sqrt{2\pi mk_BT}} .$$
If a molecule hitting a fully free surface reacts with probability $s_0$, the reaction rate per area is $s_0\Phi v$. Dividing by the site density $N_s$ gives the rate per site, $kv$, with $k=s_0\Phi/N_s$.

A blocked site reopens at the rate $k_d=\nu e^{-E_d/k_BT}$, where $\nu$ is an attempt rate and $E_d$ the desorption energy. Let each reaction block, on average, $\gamma$ further free sites. Then during dosing
$$\theta'=kv,\qquad b'=\gamma kv-k_db .$$
It is convenient to follow the unreacted fraction $u=1-\theta=v+b$. Because $v=u-b$,
$$u'=-k(u-b),\qquad b'=\gamma k(u-b)-k_db. \tag{1}$$
In an ideal purge there is no precursor and no readsorption. Then $u$ stays constant, and a purge of length $t_p$ multiplies $b$ by
$$q=e^{-k_dt_p}.$$

**Q:** Opening sites lets more precursor react, but those reactions release more amine. Could the new blocking cancel the benefit?

**A:** It cannot in this model. Compare two surfaces at the same moment of dosing, one just purged and one not. Define $\delta u$ and $\delta b$ as unpurged minus purged. Subtracting two copies of (1) gives
$$\delta u'=-k\,\delta u+k\,\delta b,$$
$$\delta b'=\gamma k\,\delta u-(\gamma k+k_d)\,\delta b .$$
At the end of the purge $\delta u=0$ and $\delta b=\delta b_0>0$. Solving each line with the other as its source,
$$\delta u(t)=k\int_0^t e^{-k(t-s)}\delta b(s)\,ds,$$
$$\delta b(t)=e^{-(\gamma k+k_d)t}\delta b_0+\gamma k\int_0^t e^{-(\gamma k+k_d)(t-s)}\delta u(s)\,ds .$$
Suppose $\delta b$ first reached zero at some time. Until then it was positive, so the first line makes $\delta u$ positive. The second line then makes $\delta b$ positive at that very time, a contradiction. Both differences therefore stay positive: the purged surface has fewer unreacted sites.

The new amine is included in this argument. It can reduce the advantage but cannot reverse it. Later purges preserve the order too, since they leave $\delta u$ unchanged and multiply $\delta b$ by a positive number. Thus inserting a purge into any sequence raises the final $\theta$, provided $\gamma>0$, $k_d$ is positive and finite, and there is dosing on both sides of the purge. A purge after the last pulse does not change $\theta$.

**Q:** Does that rely on $\gamma$ being constant? On a crowded surface an amine should find fewer free sites.

**A:** No. Replace the capture term $\gamma kv$ by $\gamma kf(v)$, with $f$ smooth and non-decreasing. The difference in capture becomes $\gamma kc(t)(\delta u-\delta b)$, where $c\ge0$ is an intermediate slope of $f$. The coupling from $\delta u$ to $\delta b$ is still non-negative, so the same argument holds.

I tested $f=v$ and $f=v^2$ by direct integration for 30 random parameter sets, with $k$ from 0.5 to 4 /s, $k_d$ from 0.3 to 3 /s, $\gamma$ from 0.2 to 1, purges of 0.2 to 3 s and on-times of 0.1 to 1.5 s on each side. Every gain in $\theta$ was positive; the smallest was $1.2\times10^{-3}$.

**Q:** How large is the gain? I would like a formula I can use.

**A:** For constant $\gamma$, equations (1) can be solved. The first gives $b=u+u'/k$, hence $b'=u'+u''/k$. Also $k(u-b)=-u'$. Substituting in the second,
$$u'+\frac{u''}{k}=-\gamma u'-k_du-\frac{k_d}{k}u' .$$
Multiplying by $k$ and collecting terms,
$$u''+Su'+kk_du=0,\qquad S=k(1+\gamma)+k_d .$$
A solution $e^{-\lambda t}$ requires $\lambda^2-S\lambda+kk_d=0$, so
$$\lambda_\pm=\frac{S\pm\sqrt{S^2-4kk_d}}{2}.$$
The quantity under the root equals $(k-k_d)^2+2\gamma k(k+k_d)+\gamma^2k^2$, which is positive. Both roots are real, and their positive sum and product make both positive.

For a clean start, $u(0)=1$, $b(0)=0$ and $u'(0)=-k$. Write $u=Ae^{-\lambda_-t}+Be^{-\lambda_+t}$. The conditions $A+B=1$ and $\lambda_-A+\lambda_+B=k$ give
$$u(t)=\frac{(\lambda_+-k)e^{-\lambda_-t}+(k-\lambda_-)e^{-\lambda_+t}}{\lambda_+-\lambda_-}. \tag{2}$$
Now use $b=u+u'/k$. This multiplies the first exponential by $(k-\lambda_-)/k$ and the second by $(k-\lambda_+)/k$. Evaluating the quadratic at $\lambda=k$ gives
$$(k-\lambda_-)(k-\lambda_+)=k^2-Sk+kk_d=-\gamma k^2,$$
so $(\lambda_+-k)(k-\lambda_-)=\gamma k^2$, and therefore
$$b(t)=\gamma kE(t),\qquad E(t)=\frac{e^{-\lambda_-t}-e^{-\lambda_+t}}{\lambda_+-\lambda_-}. \tag{3}$$

Let the on-times before and after the purge be $t_1$ and $t_2$. The purge removes $\delta b_0=(1-q)\gamma kE(t_1)$. The difference $\delta u$ obeys the same second-order equation as $u$, with $\delta u(0)=0$ and $\delta u'(0)=k\,\delta b_0$. Since $E(0)=0$ and $E'(0)=1$, its solution is $\delta u=k\,\delta b_0E(t)$. The gain in coverage is thus
$$\boxed{\Delta\theta=(1-q)\,\gamma k^2E(t_1)E(t_2)} \tag{4}$$
The first half supplies blocked sites, the purge opens a fraction $1-q$ of them, and the second half uses the opened sites.

**Q:** Please put numbers in for my hafnium amide.

**A:** I use rough inputs: a precursor mass of 354.8 u, 0.01 Torr at the surface, 250 °C, $s_0=10^{-3}$, $N_s=2.5\times10^{14}$ /cm², $\gamma=0.8$, $\nu=10^{13}$ /s and $E_d=1.35$ eV. The flux is $8.15\times10^{17}$ /(cm² s), so
$$k=\frac{10^{-3}\times8.15\times10^{17}}{2.5\times10^{14}}\ \text{s}^{-1}=3.26\ \text{s}^{-1}.$$
The desorption rate is $k_d=0.988$ /s, a mean residence time of about 1 s. The roots are $\lambda_-=0.507$ /s and $\lambda_+=6.351$ /s. For half a second of dosing,
$$E=\frac{e^{-0.254}-e^{-3.176}}{5.844}\ \text{s}=0.1256\ \text{s}.$$
A 3 s purge leaves $q=0.052$ of the adsorbed amine. Equation (4) gives
$$\Delta\theta=0.948\times0.8\times(3.26)^2\times(0.1256)^2=0.127 .$$

The populations show what happened. After the first half, 57% of sites have reacted, 33% are blocked and 10% are free. After the purge, still 57% have reacted, but 2% are blocked and 41% are free. The reaction rate $kv$ therefore restarts about four times higher. The final coverage is 0.808, against 0.681 for the unbroken dose, a relative increase of 19%. Both received 0.01 Torr s.

**Q:** Is halfway the best place to stop?

**A:** For one purge of fixed length, a clean start and constant $\gamma$, yes. If capture depends on crowding, as with $f=v^2$, the best point can shift away from the middle. With $D=\lambda_+-\lambda_-$, equation (3) can be written
$$E(t)=\frac{2}{D}e^{-St/2}\sinh\frac{Dt}{2},\qquad (\ln E)''=-\frac{D^2}{4\sinh^2(Dt/2)}<0 .$$
So $h=(\ln E)'$ decreases with time. For a fixed total on-time $t=t_1+t_2$, the slope of $\ln[E(t_1)E(t-t_1)]$ with respect to $t_1$ is $h(t_1)-h(t-t_1)$. It is positive before the midpoint, zero there and negative after it. Stopping early leaves little amine to remove; stopping late leaves little precursor to use the opened sites.

**Q:** When would I see nothing?

**A:** By (4), there is no gain without blocking ($\gamma=0$) or without a purge ($t_p=0$). The gain also becomes small if the purge comes very near the start or end of the dose. For a purge in the middle, four limits are useful to know.

*Short dose.* When $St\ll1$, $E(t)\approx t$, and to leading order $\Delta\theta\approx(1-q)\gamma k^2t_1t_2$. Few byproducts have formed, and the gain falls as the square of the dose.

*Long dose.* When $Dt_1,Dt_2\gg1$, $E(t)\approx e^{-\lambda_-t}/D$, so the gain falls as $e^{-\lambda_-(t_1+t_2)}$. The unbroken dose also saturates, because blocked sites reopen during dosing. With the other inputs fixed and the purge in the middle, total doses of 0.1, 1 and 10 s give gains of 0.014, 0.127 and 0.0015.

*Weak binding.* For $k_d\gg k$, $S\approx k_d$ gives $\lambda_+\approx k_d$, and the product of the roots gives $\lambda_-\approx k$. With the on-times and the purge time held fixed, once $k_dt_1$, $k_dt_2$ and $k_dt_p$ are all much larger than one (the last makes $1-q\approx1$), the gain is approximately
$$\Delta\theta\approx\gamma\left(\frac{k}{k_d}\right)^2e^{-k(t_1+t_2)} .$$
The amine leaves without help. At $E_d=1.05$ eV the computed gain is $6\times10^{-7}$.

*Strong binding.* As $k_d\to0$ at fixed $t_p$, $1-q\approx k_dt_p\to0$. The purge cannot open the sites. At 1.65 eV the gain is $8\times10^{-4}$.

Temperature moves you between the last two limits. Faster desorption raises $1-q$ but lowers the amount of amine accumulated in the first half. It also lowers the gain per opened site, because blocked sites on the unpurged surface reopen sooner without help. With the same 3 s purge, the gain is 0.113 at 230 °C, 0.127 at 250 °C and 0.055 at 270 °C.

**Q:** If one interruption helps, should I use many?

**A:** If each purge may take its full time, more interruptions raise $\theta$, up to a ceiling. Consider $n$ equal pulses with complete purges, so $b=0$ at the start of each pulse. Equations (1) are linear, so every pulse multiplies $u$ by the same factor:
$$u_n=[u(t/n)]^n ,$$
where $t$ is now the total on-time.

To compare different $n$, set $r=b/u$. Then $u'/u=-k(1-r)$, and
$$r'=\frac{b'}{u}-r\frac{u'}{u}=\gamma k(1-r)-k_dr+kr(1-r).$$
At $r=0$ the right side is $\gamma k>0$; at $r=1$ it is $-k_d<0$. Starting from zero, $r$ therefore rises toward a value below one and does not turn back. The average of $k(1-r)$ over a pulse is larger for a shorter pulse, so $u_n$ falls as $n$ grows. Since $u'\ge-ku$, the ceiling is
$$\theta\le1-e^{-kt}=0.962 .$$
It is approached as $n\to\infty$ with complete purges. With actual 3 s purges between pulses, four pulses reach 0.894 and eight reach 0.933, at a large cost in time.

**Q:** Time matters to me. Does the split beat simply dosing longer?

**A:** It saves precursor, not time. An unbroken dose at the same pressure needs 2.0 s to match the two-pulse coverage. That is twice the exposure, but the split sequence takes 4 s including its purge. The factor of two is not a rule: as $\gamma\to0$, the matching dose tends to the original 1 s.

There is another option at equal exposure and equal time. Suppose very short pulses fill a fraction $f$ of the total time. If $u$ and $b$ barely change over one on-off period, we can average (1):
$$u'=-fk(u-b),\qquad b'=f\gamma k(u-b)-k_db .$$
This is a continuous dose at pressure $fp$. In the example $f=1/4$: dosing at 0.0025 Torr for 4 s gives 0.843, more than the two-pulse value of 0.808. Both sequences give the amine more time to leave per unit of precursor supplied, one through a purge and the other through a lower pressure. How that time is distributed over the dose matters too.

Nor is the fastest switching necessarily best at fixed total purge time. Four pulses sharing 3 s of purge reach 0.847, slightly above the 0.843 for 400 pulses. I have no general rule for the best number.

**Q:** How close is this to my reactor?

**A:** The material, temperature and amine product describe a real process, but the kinetic values are illustrative. The site density corresponds to 0.090 nm of HfO₂ per cycle at full coverage, using a density of 9.7 g/cm³; growth of roughly 0.1 nm per cycle is a reasonable scale. This assumes that the oxidant converts all bound hafnium, removes leftover amine and restores the same starting surface. The growth is then 0.061 nm per cycle for one pulse and 0.073 nm for two. The value $s_0=10^{-3}$ may be low for a reactive amide, and 1.35 eV is a strongly held amine, chosen to make its residence time comparable with the dose. With the other inputs unchanged, a weakly held amine gives almost no effect. It can matter if the precursor reacts faster and the dose is shorter: at 1.20 eV and $s_0=10^{-2}$, a total dose of 0.056 s split by a 3 s purge gives a gain of 0.076 if the gas exchanges instantly. Such short pulses need fast gas exchange: in the chamber described next, with a gas residence time of 0.1 s, the same valve timing gives a gain of only about 0.03 at an amine sticking probability of $10^{-3}$ or below, and 0.044 at $10^{-2}$.

A real chamber also breaks the assumption of instant gas exchange without readsorption. I replaced it by a well-mixed 1 L chamber with a 0.1 s gas residence time and a 78.5 cm² wafer, including precursor depletion and two amines released per reaction. At equal valve-open time, an amine sticking probability of $10^{-3}$ gives 0.677 for one pulse and 0.807 for two. At $10^{-2}$ the values are 0.620 and 0.758. The coverage falls by up to 0.06, while the gain becomes 0.130 and 0.138. The surface exposures differ by less than 0.2%.

**Q:** And the mean-field assumption?

**A:** Its effect depends on how amine finds a site. If capture follows $v^2$, the coverages are 0.814 and 0.906, so the gain drops to 0.092. I also simulated individual sites on a $200\times200$ square lattice. Letting amine reach any free site gave 0.682 and 0.807, in agreement with the rate equations. Allowing capture only on the four neighbouring sites, with escape if none was free, gave 0.727 and 0.849. Each lattice value is a single random run and scatters by about 0.002. These variants change the coverage noticeably but keep the gain near 0.1. Steric blocking by the precursor's own ligands, a spread of binding energies and thermal decomposition of the precursor are not included. The last can matter for a hafnium amide at the upper end of the temperatures used here.

**Q:** Which assumption should I check first before trusting the sign?

**A:** That reacted precursor survives the purge. The proof uses constant $u$ while the precursor is off. With a loss barrier of 1.80 eV and the same attempt rate, reacted precursor leaves at $4.6\times10^{-5}$ /s, about $1.4\times10^{-4}$ of it in 3 s, and the gain is unchanged to three digits. If the loss is appreciable during the purge, the proof no longer applies, and the gain can become negative. In the example it is $-0.014$ if reacted precursor leaves at 1 /s throughout, reopening its sites.

A useful experiment is to vary the purge length at fixed pulse lengths. In the ideal model, (4) predicts a gain proportional to $1-e^{-k_dt_p}$, levelling off once the amine has gone. If that form is observed and little amine readsorbs, its time constant estimates $1/k_d$. Readsorption in the chamber can leave the curve looking much the same but make it rise more slowly, so the time constant is then longer than $1/k_d$. The form alone does not identify the blocking species, since another reversible blocker could produce it. The remaining values are in the numerical output below.

## Computed values

```
T = 523.15 K, pressure = 0.010 Torr
precursor mass = 354.8 u
reaction probability = 1.0e-03
site density = 2.50e+14 /cm2, gamma = 0.80
attempt rate = 1.0e+13 /s, E_d = 1.35 eV
dose = 1.0 s, purge = 3.0 s
exposure = 0.010 Torr s
precursor flux = 8.153e+17 /(cm2 s)
k = 3.2614 /s, k_d = 0.9880 /s, 1/k_d = 1.012 s
lambda- = 0.5073 /s, lambda+ = 6.3511 /s
E(half dose) = 0.12563 s
q = byproduct kept through purge = 0.0516
after first half dose: theta 0.5701, b 0.3278, v 0.1022
after purge: theta 0.5701, b 0.0169, v 0.4130
end, two pulses: theta 0.8082, b 0.1475, v 0.0443
end, one pulse: theta 0.6808, b 0.2680, v 0.0511
gain in theta, propagated = 0.12738
gain in theta, formula = 0.12738
relative gain = 18.7 %
growth at theta=1: 0.0901 nm/cycle
growth, one pulse: 0.0613 nm/cycle
growth, two pulses: 0.0728 nm/cycle
one-pulse dose matching the split = 1.999 s
best purge position = 0.50 s of dosing
theta, 4 pulses, 3 s purges = 0.8944
theta, 8 pulses, 3 s purges = 0.9331
ceiling without blocking = 0.9617
theta, 4 pulses, 3 s purge in total = 0.8472
theta, 400 pulses, 3 s purge in total = 0.8433
theta, diluted dose over 4.0 s = 0.8431
diluted pressure = 0.0025 Torr
gain for total dose 0.1 s = 0.01442
gain for total dose 0.3 s = 0.06917
gain for total dose 1.0 s = 0.12738
gain for total dose 3.0 s = 0.05157
gain for total dose 10.0 s = 0.00148
E_d 1.05 eV: k_d 7.670e+02 /s, gain 5.62e-07
E_d 1.20 eV: k_d 2.753e+01 /s, gain 5.90e-04
E_d 1.35 eV: k_d 9.880e-01 /s, gain 1.27e-01
E_d 1.50 eV: k_d 3.546e-02 /s, gain 2.19e-02
E_d 1.65 eV: k_d 1.273e-03 /s, gain 8.43e-04
gain at 503.15 K = 0.1132
gain at 543.15 K = 0.0545
smallest gain in random trials = 1.2e-03
lattice, mixed: one 0.682, two 0.807
lattice, neighbours: one 0.727, two 0.849
capture ~ v^2: one 0.8137, two 0.9059
loss barrier 1.80 eV: rate 4.57e-05 /s, gain 0.12734
chamber 1.0 L, gas time 0.1 s, wafer 78.5 cm2
amine sticking 1e-03: one 0.6771, two 0.8069
  surface exposure / nominal: one 0.9928, two 0.9914
amine sticking 1e-02: one 0.6196, two 0.7578
  surface exposure / nominal: one 0.9934, two 0.9919
```
